# When hemispherical islands on a square grid close a substrate: test program

```python
"""
Result under test: equal hemispheres centred on a square grid of spacing a
cover the flat substrate completely when their radius reaches a/sqrt(2).

Symbols (lengths in nm):
  a  grid spacing            r  common radius of the hemispheres
  R  closure radius          g  radius gained per deposition cycle
Coverage is the covered fraction of the substrate. Mean thickness is the
film volume per substrate area. Islands overlap without changing shape.
"""
import numpy as np
from scipy.integrate import quad
from scipy.ndimage import distance_transform_edt
from scipy.optimize import brentq
from scipy.spatial import Voronoi, cKDTree

a = 10.0
g = 0.1
R = a / np.sqrt(2)


def coverage(r):
    """Covered fraction from discs minus their overlapping segments."""
    if r >= R:
        return 1.0
    area = np.pi * r**2
    if r > a / 2:
        half_chord = np.sqrt(r**2 - a**2 / 4)
        area -= 4 * (r**2 * np.arccos(a / (2 * r)) - a / 2 * half_chord)
    return area / a**2


def mean_thickness(r):
    """Mean thickness from hemispheres minus half-caps, for r <= R."""
    volume = 2 * np.pi * r**3 / 3
    if r > a / 2:
        cap = r - a / 2
        volume -= 2 * np.pi * cap**2 * (3 * r - cap) / 3
    return volume / a**2


def largest_gap(sites):
    """Largest nearest-site distance in the interior of a finite patch."""
    vertices = Voronoi(sites).vertices
    inside = np.all(np.abs(vertices) < 2 * a, axis=1)
    return cKDTree(sites).query(vertices[inside])[0].max()


# Closure radius from Voronoi vertices: perfect, defective, denser grids
index = np.arange(-5, 6)
sites = a * np.array([(i, j) for i in index for j in index], dtype=float)
gap_perfect = largest_gap(sites)
gap_missing = largest_gap(sites[np.any(sites != 0, axis=1)])
gap_extra = largest_gap(np.vstack([sites, sites + a / 2]))
assert abs(gap_perfect - R) < 1e-8
assert abs(gap_missing - a) < 1e-8
assert abs(gap_extra - a / 2) < 1e-8

# Nearest-site distances sampled over one grid square
n_grid = 801
step = a / n_grid
axis = (np.arange(n_grid) + 0.5) * step
x, y = np.meshgrid(axis, axis, indexing="ij")
points = np.column_stack([x.ravel(), y.ravel()])
distance = cKDTree(sites).query(points)[0]

r_contact = a / 2
r_equal_area = a / np.sqrt(np.pi)
radii = [2.5, r_contact, r_equal_area, 6.0, 6.5, 7.0, R]
for r in radii:
    sampled = np.mean(distance <= r + 1e-10)
    height = np.sqrt(np.maximum(r**2 - distance**2, 0))
    assert abs(sampled - coverage(r)) < 5e-4
    assert abs(height.mean() - mean_thickness(r)) < 2e-3
# The segment formula itself must approach full coverage at closure
assert abs(coverage(R * (1 - 1e-9)) - 1) < 1e-7

# Whole cycles to closure, counted on the sampled substrate
cycles = next(n for n in range(1, 1000) if np.all(distance <= n * g))
assert cycles == int(np.ceil(R / g))

# Last bare spot one cycle before closure
r_before = (cycles - 1) * g
spot_reach = a / 2 - np.sqrt(r_before**2 - a**2 / 4)
bare = points[distance > r_before]
sampled_reach = np.abs(bare - a / 2).max()
assert abs(sampled_reach - spot_reach) < 1.5 * step

# Thinnest place after closure
after = [cycles * g, 7.5]
thinnest = [np.sqrt(r**2 - a**2 / 2) for r in after]
for r, value in zip(after, thinnest):
    sampled_minimum = np.sqrt(r**2 - distance**2).min()
    assert abs(sampled_minimum - value) < 1e-6

# Normal growth of overlapping islands, by a 3D distance transform.
# Replacing the film by voxel centres shifts distances by at most one
# voxel diagonal, which sets the tolerance.
voxel = 0.1
lateral = np.arange(-20, 121) * voxel
vertical = np.arange(0, 81) * voxel
to_site = np.minimum(np.abs(lateral), np.abs(lateral - a))
site_distance = np.sqrt(to_site[:, None, None]**2
                        + to_site[None, :, None]**2
                        + vertical[None, None, :]**2)
r_start = 5.5
film = site_distance <= r_start + 1e-9
film_distance = distance_transform_edt(~film) * voxel
outside = ~film
growth_error = np.abs(film_distance[outside]
                      - (site_distance[outside] - r_start)).max()
assert growth_error <= np.sqrt(3) * voxel + 1e-8

# Random sites at the same density, in a periodic box
rng = np.random.default_rng(12345)
box = 1000.0
random_sites = rng.random((int((box / a)**2), 2)) * box
probes = rng.random((200000, 2)) * box
random_distance = cKDTree(random_sites, boxsize=box).query(probes)[0]
bare_random = np.exp(-np.pi * R**2 / a**2)
r_99 = a * np.sqrt(np.log(100) / np.pi)
bare_sampled = np.mean(random_distance > R)
# Tolerances allow for the finite number of sites and probes
assert abs(bare_sampled - bare_random) < 0.015
assert abs(np.mean(random_distance <= r_99) - 0.99) < 0.005


# Two islands merging at contact into one hemisphere of equal volume
def hemisphere_volume(r):
    return quad(lambda z: np.pi * (r**2 - z**2), 0, r)[0]


target = 2 * hemisphere_volume(r_contact)
r_merged = brentq(lambda r: hemisphere_volume(r) - target, 5, 10)
footprint_ratio = r_merged**2 / (2 * r_contact**2)
assert abs(footprint_ratio - 2**(-1 / 3)) < 1e-8

print(f"Grid spacing: {a:.1f} nm")
print(f"Site density: {1e14 / a**2:.2e} per cm2")
print(f"Growth per cycle (rough): {g:.2f} nm")
print(f"Contact radius: {r_contact:.2f} nm")
print(f"Equal-area radius: {r_equal_area:.2f} nm")
print(f"Closure radius, formula: {R:.4f} nm")
print(f"Closure radius, Voronoi: {gap_perfect:.4f} nm")
print(f"Closure radius, converted: {10 * R:.1f} angstrom")
print(f"Closure radius / growth per cycle: {R / g:.2f} cycles")
print(f"Whole cycles to closure: {cycles}")
print("Radius (nm), coverage (%), mean thickness (nm):")
for r in radii:
    print(f"  {r:.3f}  {100 * coverage(r):.2f}  {mean_thickness(r):.3f}")
print(f"Radius one cycle before closure: {r_before:.2f} nm")
print(f"Bare fraction then: {100 * (1 - coverage(r_before)):.4f} %")
print(f"Bare-spot reach to edge midpoint: {spot_reach:.3f} nm")
print(f"Bare-spot reach towards a site: {R - r_before:.3f} nm")
for r, value in zip(after, thinnest):
    print(f"Thinnest place at r = {r:.2f} nm: {value:.3f} nm")
print(f"Growth-law test, largest error: {growth_error:.3f} nm")
print(f"Growth-law test, voxel diagonal: {np.sqrt(3) * voxel:.3f} nm")
print(f"Random sites, bare at R, formula: {100 * bare_random:.1f} %")
print(f"Random sites, bare at R, sampled: {100 * bare_sampled:.1f} %")
print(f"Random sites, radius for 99% coverage: {r_99:.2f} nm")
print(f"One missing site, closure radius: {gap_missing:.2f} nm")
print(f"Extra site in each square, closure: {gap_extra:.2f} nm")
print(f"Merged pair, new radius: {r_merged:.2f} nm")
print(f"Merged pair, footprint ratio: {footprint_ratio:.3f}")
print("checks complete")
```

Running it gives:

```
Grid spacing: 10.0 nm
Site density: 1.00e+12 per cm2
Growth per cycle (rough): 0.10 nm
Contact radius: 5.00 nm
Equal-area radius: 5.64 nm
Closure radius, formula: 7.0711 nm
Closure radius, Voronoi: 7.0711 nm
Closure radius, converted: 70.7 angstrom
Closure radius / growth per cycle: 70.71 cycles
Whole cycles to closure: 71
Radius (nm), coverage (%), mean thickness (nm):
  2.500  19.63  0.327
  5.000  78.54  2.618
  5.642  90.95  3.621
  6.000  95.09  4.168
  6.500  98.65  4.904
  7.000  99.98  5.592
  7.071  100.00  5.685
Radius one cycle before closure: 7.00 nm
Bare fraction then: 0.0203 %
Bare-spot reach to edge midpoint: 0.101 nm
Bare-spot reach towards a site: 0.071 nm
Thinnest place at r = 7.10 nm: 0.640 nm
Thinnest place at r = 7.50 nm: 2.500 nm
Growth-law test, largest error: 0.099 nm
Growth-law test, voxel diagonal: 0.173 nm
Random sites, bare at R, formula: 20.8 %
Random sites, bare at R, sampled: 20.8 %
Random sites, radius for 99% coverage: 12.11 nm
One missing site, closure radius: 10.00 nm
Extra site in each square, closure: 5.00 nm
Merged pair, new radius: 6.30 nm
Merged pair, footprint ratio: 0.794
checks complete
```
